# Quarter-Power Growth of Interface Traps from Atomic-Hydrogen Diffusion: a program that tests the result

```python
"""
Result under test: in the mean-field model, where every bond sees the same
average hydrogen density, interface traps made by hydrogen release and diffusion of
neutral atomic hydrogen into a half-space of oxide grow as
    N(t) = sqrt(Gamma(3/4)/Gamma(5/4)) * sqrt(K) * (D t)**(1/4),
    K = kF*N0/kR.
N  generated traps per area          N0 passivated bonds per area
kF bond-breaking rate                kR repassivation coefficient
D  diffusion coefficient of H        H  hydrogen atoms per volume
The full nonlinear reaction-diffusion problem is solved by finite volumes,
without assuming a power law or reaction equilibrium.
Internal units: nm and s. Printed units are stated on each line.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import toeplitz, eigvalsh
from scipy.optimize import brentq
from scipy.special import gamma, rgamma

# Round model parameters, in engineering units
temperature = 400.0          # K
thickness = 100.0            # nm
field = 3.0                  # MV/cm
stress_time = 1e5            # s
D_cm = 4e-17                 # cm2/s
N0_cm = 5e12                 # cm^-2
kF = 2e-3                    # 1/s
kR_cm = 2.5e-18              # cm3/s
hop = 0.3                    # nm, hop length and pairing radius
pre_cm = 1e10                # cm^-2, traps present before stress

D = D_cm * 1e14
N0 = N0_cm * 1e-14
kR = kR_cm * 1e21
pre = pre_cm * 1e-14
K = kF * N0 / kR
prefactor = np.sqrt(gamma(0.75) / gamma(1.25))


def law(t):
    return prefactor * np.sqrt(K) * (D * t) ** 0.25


def geometric_cells(total, count, ratio=1.04):
    widths = ratio ** np.arange(count)
    return widths * total / widths.sum()


def simulate(widths, times, depletion=0.0, absorbing=False,
             pairing=0.0, old_traps=0.0):
    """Return N and the hydrogen density in the cell at the interface."""
    spacing = 0.5 * (widths[1:] + widths[:-1])

    def rhs(t, y):
        N, H = y[0], y[1:]
        release = kF * (N0 - depletion * N) - kR * (N + old_traps) * H[0]
        flux = np.empty(len(widths) + 1)
        flux[0] = release
        flux[1:-1] = -D * np.diff(H) / spacing
        flux[-1] = 2 * D * H[-1] / widths[-1] if absorbing else 0.0
        out = np.empty_like(y)
        out[0] = release
        out[1:] = -np.diff(flux) / widths - pairing * H * H
        return out

    sol = solve_ivp(rhs, (0.0, times[-1]), np.zeros(len(widths) + 1),
                    method="LSODA", t_eval=times, rtol=1e-7, atol=1e-13,
                    lband=1, uband=1)
    assert sol.success
    return sol.y[0], sol.y[1]


def simulate_trapping(widths, time, ratio, release_rate):
    """Free and trapped hydrogen as two populations; returns N(time)."""
    spacing = 0.5 * (widths[1:] + widths[:-1])
    D_free, kR_free = D * (1 + ratio), kR * (1 + ratio)

    def rhs(t, y):
        N, free, held = y[0], y[1::2], y[2::2]
        release = kF * N0 - kR_free * N * free[0]
        flux = np.zeros(len(widths) + 1)
        flux[0] = release
        flux[1:-1] = -D_free * np.diff(free) / spacing
        capture = release_rate * (ratio * free - held)
        out = np.empty_like(y)
        out[0] = release
        out[1::2] = -np.diff(flux) / widths - capture
        out[2::2] = capture
        return out

    sol = solve_ivp(rhs, (0.0, time), np.zeros(2 * len(widths) + 1),
                    method="LSODA", t_eval=[time], rtol=1e-6, atol=1e-13,
                    lband=2, uband=2)
    assert sol.success
    return sol.y[0, -1]


# Integral that fixes the prefactor, by quadrature (s = 1 - u**2)
beta_part = quad(lambda u: 2 * (1 - u * u) ** -0.25, 0, 1)[0]
assert abs(beta_part / np.sqrt(np.pi) - prefactor ** 2) < 1e-6

# The kernel |t-s|**(-1/2), averaged over cells, is positive definite
k = np.arange(200.0)
row = 4 / 3 * ((k + 1) ** 1.5 + np.abs(k - 1) ** 1.5 - 2 * k ** 1.5)
assert eigvalsh(toeplitz(row)).min() > 0

# Half-space simulation with the bond supply held constant
half_space = geometric_cells(400.0, 260)
times = np.logspace(-3, 5, 801)
N_base, H_base = simulate(half_space, times)


def index(t):
    return int(round((np.log10(t) + 3) * 100))


def last_slope(N):
    return np.log10(N[-1] / N[-101])


N_end = law(stress_time)
H_end = K / N_end
assert abs(N_base[-1] / N_end - 1) < 3e-3
assert abs(N_base[index(1e3)] / law(1e3) - 1) < 5e-3
assert abs(last_slope(N_base) - 0.25) < 1e-3
assert abs(N_base[-1] * H_base[-1] / K - 1) < 1e-3
assert abs(N_base[0] / (kF * N0 * times[0]) - 1) < 1e-2

# Uptake of a half-space from its surface density, against the simulation
u = np.linspace(0, 1, 200001)
for t in (10.0, stress_time):
    s = np.maximum(t * (1 - u * u), times[0])
    surface = np.interp(np.log(s), np.log(times), H_base)
    area = np.sum(0.5 * (surface[1:] + surface[:-1]) * np.diff(u))
    uptake = 2 * np.sqrt(D * t / np.pi) * area
    assert abs(uptake / N_base[index(t)] - 1) < 1e-2

t_cross = (law(1.0) / (kF * N0)) ** (4 / 3)


# Small corrections: response to a relative source change growing as t**q
def response(q):
    return 1 + gamma(1.25 + q) * rgamma(0.75 + q) * prefactor ** 2


N_depleted, _ = simulate(half_space, times, depletion=1.0)
depletion_change = N_depleted[-1] / N_base[-1] - 1
depletion_formula = -N_end / N0 / response(0.25)
assert abs(depletion_change / depletion_formula - 1) < 0.06

N_few_old, _ = simulate(half_space, times, old_traps=0.1 * pre)
few_old_formula = -0.1 * pre / N_end / response(-0.25)
assert abs((N_few_old[-1] / N_base[-1] - 1) / few_old_formula - 1) < 0.06
N_old, _ = simulate(half_space, times, old_traps=pre)
old_change = N_old[-1] / N_base[-1] - 1

# Pairing to H2 at every encounter, no barrier and no return
pairing = 8 * np.pi * hop * D
N_paired, _ = simulate(half_space, times, pairing=pairing)
pairing_change = N_paired[-1] / N_base[-1] - 1
assert pairing_change > 0

# Hops of finite length: one cell per atomic plane. Nearly all of the change in N
# is storage in the first plane, so it depends on where that plane is placed.
N_lattice, _ = simulate(np.full(500, hop), times)
lattice_change = N_lattice[-1] / N_base[-1] - 1

# All of these together in the oxide of finite thickness
planes = int(round(thickness / hop))
N_all, _ = simulate(np.full(planes, hop), times, depletion=1.0,
                    pairing=pairing, old_traps=pre)

# Far face of the oxide: closed or open to hydrogen. The bond supply is held
# constant. With the open face N passes N0 by the end, so that run tests the
# limiting form and does not describe this oxide, where depletion matters.
film = geometric_cells(thickness, 225)
late = np.logspace(5, 9, 401)
N_closed, _ = simulate(film, late)
N_open, _ = simulate(film, late, absorbing=True)
assert abs(N_closed[-1] / np.sqrt(K * thickness) - 1) < 5e-3
assert abs(N_open[-1] / np.sqrt(2 * D * K * late[-1] / thickness) - 1) < 1e-2
assert abs(last_slope(N_open) - 0.5) < 1e-2


def departure_time(N):
    off = np.abs(N / law(late) - 1) > 0.02
    assert off.any() and not off[0]
    return late[np.argmax(off)]


# Density at a bond due to its own released atom, relative to the mean.
# Recapture by that bond is left out, so a small ratio does not justify the
# mean-field model. Here kR is about 3e5 times the diffusion limit 2*pi*hop*D.
# For separate bonds, recapture then moves the crossing time with the linear law
# to about 1e7 s, which leaves no quarter-power window in this oxide.
def own_atom_ratio(t):
    return 2 / (4 * np.pi * D * t) ** 1.5 / (K / law(t))


spread = 4 * D * stress_time
norm = quad(lambda r: 2 * np.pi * r * r * 2 / (np.pi * spread) ** 1.5
            * np.exp(-r * r / spread), 0, 12 * np.sqrt(spread))[0]
assert abs(norm - 1) < 1e-6
t_own = brentq(lambda t: own_atom_ratio(t) - 1, 1.0, 1e8)

# Trap-controlled diffusion, simulated for fast exchange with the traps.
# Trapping can account for the small D but not for the chosen kR: free hydrogen
# would need a capture coefficient kR*D_free/D about 150 times the collision limit.
N_trapping = simulate_trapping(geometric_cells(400.0, 150), stress_time,
                               20.0, 1.0)
assert abs(N_trapping / N_end - 1) < 1e-2
kT_eV = const.k * temperature / const.e
D_free_cm = 1e-6             # cm2/s, rough size for free atomic hydrogen
site_cm, trap_cm = 2e22, 1e19   # cm^-3, chosen ordinary and trap sites
trap_ratio = D_free_cm / D_cm - 1
binding = kT_eV * np.log(trap_ratio * site_cm / trap_cm)
H_end_cm = H_end * 1e21
boost = np.exp(binding / kT_eV)


def held_density(log_z):
    z = np.exp(log_z)
    return trap_cm * z * boost / (1 + z * boost)


def free_density(log_z):
    z = np.exp(log_z)
    return site_cm * z / (1 + z)


log_z = brentq(lambda v: held_density(v) + free_density(v) - H_end_cm,
               -90.0, 0.0)
assert abs(held_density(log_z) / free_density(log_z) / trap_ratio - 1) < 1e-2

# Electrical sizes
E_SI = field * 1e8
shift = const.e * N_end * 1e18 * thickness * 1e-9 / (3.9 * const.epsilon_0)
drift = E_SI / kT_eV * D * 1e-18 * stress_time * 1e9
barrier, mass = 3.1, 0.4     # eV and electron masses, rough
exit_depth = barrier / E_SI
wkb = quad(lambda x: 2 * np.sqrt(2 * mass * const.m_e * const.e
                                * max(barrier - E_SI * x * 1e-9, 0.0))
           / const.hbar * 1e-9, 0, exit_depth * 1e9)[0]

print(f"temperature {temperature:.0f} K, kT {kT_eV:.5f} eV")
print(f"oxide thickness {thickness:.0f} nm, field {field:.1f} MV/cm")
print(f"gate voltage across oxide {E_SI * thickness * 1e-9:.1f} V")
print(f"stress time {stress_time:.0e} s")
print(f"D {D_cm:.1e} cm2/s, N0 {N0_cm:.1e} cm^-2")
print(f"kF {kF:.1e} 1/s, kR {kR_cm:.2e} cm3/s")
print(f"K = kF N0/kR {K * 1e35:.3e} cm^-5")
print(f"Gamma(3/4)/Gamma(5/4) {prefactor ** 2:.5f}")
print(f"prefactor (its square root) {prefactor:.5f}")
print(f"diffusion length sqrt(Dt) {np.sqrt(D * stress_time):.2f} nm")
print(f"N by law at end {N_end * 1e14:.4e} cm^-2")
print(f"N simulated at end {N_base[-1] * 1e14:.4e} cm^-2")
print(f"surface H density at end {H_end_cm:.3e} cm^-3")
print(f"threshold shift if all traps charged {shift:.3f} V")
print(f"crossing time with linear law {t_cross:.3f} s")
for t in (1.0, 10.0, 1e2, 1e3, 1e4, 1e5):
    print(f"t {t:.0e} s: simulated/law {N_base[index(t)] / law(t):.4f}")
print(f"exponent over last decade {last_slope(N_base):.4f}")
print(f"R(1/4) {response(0.25):.4f}, R(-1/4) {response(-0.25):.4f}")
print(f"depletion: simulated {100 * depletion_change:.2f} %")
print(f"depletion: formula {100 * depletion_formula:.2f} %")
print(f"old traps {pre_cm:.0e} cm^-2: simulated {100 * old_change:.2f} %")
print(f"old traps: formula {1000 * few_old_formula:.2f} %")
print(f"exponent with old traps {last_slope(N_old):.4f}")
print(f"pairing radius and hop length {hop:.1f} nm")
print(f"pairing to H2: change of N {100 * pairing_change:.2f} %")
print(f"exponent with pairing {last_slope(N_paired):.4f}")
print(f"inverse rate of hops to next deeper plane a^2/D {hop ** 2 / D:.1f} s")
print(f"finite hops, with storage in first plane: change of N {100 * lattice_change:.2f} %")
print(f"all together: N {N_all[-1] * 1e14:.3e} cm^-2")
print(f"all together: exponent {last_slope(N_all):.4f}")
print(f"own-atom/mean density without recapture at end {own_atom_ratio(stress_time):.3f}")
print(f"own-atom/mean density without recapture is 1 at {t_own:.2e} s")
print(f"closed far face: 2 % off law at {departure_time(N_closed):.2e} s")
print(f"open far face: 2 % off law at {departure_time(N_open):.2e} s")
print(f"closed-face limit of N {np.sqrt(K * thickness) * 1e14:.3e} cm^-2")
print(f"open-face late exponent (constant bond supply) {last_slope(N_open):.4f}")
print(f"drift length if H were charged (linear mobility, rough) {drift:.0f} nm")
print(f"tunnel barrier {barrier} eV, mass {mass} m_e (rough)")
print(f"tunnelling exponent {wkb:.1f}, factor {np.exp(-wkb):.1e}")
print(f"free-H D (rough) {D_free_cm:.0e} cm2/s")
print(f"free-H time L^2/D {(thickness * 1e-7) ** 2 / D_free_cm:.1e} s")
print(f"needed trapped/free ratio {trap_ratio:.2e}")
print(f"ordinary sites {site_cm:.0e}, traps {trap_cm:.0e} cm^-3")
print(f"trap binding energy needed for D (does not explain kR) {binding:.3f} eV")
print(f"trap occupation at surface {100 * H_end_cm / trap_cm:.2f} %")
print("OK")
```

Printed output:

```
temperature 400 K, kT 0.03447 eV
oxide thickness 100 nm, field 3.0 MV/cm
gate voltage across oxide 30.0 V
stress time 1e+05 s
D 4.0e-17 cm2/s, N0 5.0e+12 cm^-2
kF 2.0e-03 1/s, kR 2.50e-18 cm3/s
K = kF N0/kR 4.000e+27 cm^-5
Gamma(3/4)/Gamma(5/4) 1.35196
prefactor (its square root) 1.16274
diffusion length sqrt(Dt) 20.00 nm
N by law at end 1.0400e+11 cm^-2
N simulated at end 1.0399e+11 cm^-2
surface H density at end 3.846e+16 cm^-3
threshold shift if all traps charged 0.483 V
crossing time with linear law 0.489 s
t 1e+00 s: simulated/law 0.8160
t 1e+01 s: simulated/law 0.9718
t 1e+02 s: simulated/law 0.9952
t 1e+03 s: simulated/law 0.9991
t 1e+04 s: simulated/law 0.9998
t 1e+05 s: simulated/law 0.9999
exponent over last decade 0.2500
R(1/4) 2.1981, R(-1/4) 1.7628
depletion: simulated -0.94 %
depletion: formula -0.95 %
old traps 1e+10 cm^-2: simulated -5.33 %
old traps: formula -5.45 %
exponent with old traps 0.2687
pairing radius and hop length 0.3 nm
pairing to H2: change of N 2.72 %
exponent with pairing 0.2596
inverse rate of hops to next deeper plane a^2/D 22.5 s
finite hops, with storage in first plane: change of N 0.18 %
all together: N 1.003e+11 cm^-2
all together: exponent 0.2739
own-atom/mean density without recapture at end 0.146
own-atom/mean density without recapture is 1 at 2.14e+04 s
closed far face: 2 % off law at 9.55e+05 s
open far face: 2 % off law at 9.55e+05 s
closed-face limit of N 2.000e+11 cm^-2
open-face late exponent (constant bond supply) 0.5034
drift length if H were charged (linear mobility, rough) 3481 nm
tunnel barrier 3.1 eV, mass 0.4 m_e (rough)
tunnelling exponent 78.6, factor 7.3e-35
free-H D (rough) 1e-06 cm2/s
free-H time L^2/D 1.0e-04 s
needed trapped/free ratio 2.50e+10
ordinary sites 2e+22, traps 1e+19 cm^-3
trap binding energy needed for D (does not explain kR) 1.087 eV
trap occupation at surface 0.38 %
OK
```
